# Why a closed ternary couple cannot have a one-sided diffusion path: test program

```python
"""Result under test: in a closed ternary couple made from two homogeneous
alloys L and R, the path N(x) lies on the straight line LR or on both sides of
it, because  integral c(x) * det(N_L, N_R, N(x)) dx = 0  with c > 0.
N: composition in at.% (two listed components, third by difference);
c: atoms per volume; deviation: excess of the second component over the line
LR at equal first component, at.%; D: interdiffusion matrix; t: time.
The reduced coordinate s is x / sqrt(D_unit * t)."""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp, trapezoid, quad
from scipy.optimize import brentq, fsolve
from scipy.special import erf, erfc


def full(n):
    """Append the third component; n has shape (2,) or (2, points)."""
    return np.array([n[0], n[1], 100.0 - n[0] - n[1]])


def line_functional(left3, right3):
    """Homogeneous linear functional that vanishes on both end compositions."""
    a = np.cross(left3, right3)
    return a / (a[1] - a[2])


# ---------- inputs: rough values for a Ni-Cr-Al coating on a Ni alloy ----------
hours = 100.0
time_s = hours * constants.hour
D_unit = 1e-10                                   # cm2/s
D = np.array([[1.6, 0.6], [0.7, 0.9]])           # in D_unit, order Al, Cr
left = np.array([8.0, 10.0])
right = np.array([2.0, 12.0])
mean = (left + right) / 2
length = np.sqrt(D_unit * time_s) * 1e4          # micrometres
D_slope = 0.08                                   # d ln D / d(at.% Al)
V_slope = np.array([0.0015, 0.0009])             # d ln V / d(at.%), Al and Cr


def solve_couple(n_left, n_right, d_slope, v_slope):
    """Similarity solution of the conservation laws in the laboratory frame.
    Unknowns: two compositions, two diffusion fluxes (sign reversed), and the
    molar-average velocity; the left end is held at rest."""
    centre = (n_left + n_right) / 2
    D_inverse = np.linalg.inv(D)

    def rhs(s, y):
        n, q, u = y[:2], y[2:4], y[4]
        factor = np.exp(d_slope * (n[0] - centre[0]))
        volume = 1 + v_slope @ (n - centre[:, None])
        dn = volume * (D_inverse @ q) / factor
        dq = (u - s / 2) * dn / volume
        du = -(s / 2 - u) * (v_slope @ dn) / volume
        return np.vstack([dn, dq, du])

    def ends(ya, yb):
        return np.concatenate([ya[:2] - n_left, yb[:2] - n_right, [ya[4]]])

    s = np.linspace(-14, 14, 401)
    guess = np.zeros((5, s.size))
    step = (n_right - n_left)[:, None]
    guess[:2] = centre[:, None] + step * erf(s / 2) / 2
    guess[2:4] = (D @ step) * np.exp(-s**2 / 4) / np.sqrt(4 * np.pi)
    result = solve_bvp(rhs, ends, s, guess, tol=1e-7, max_nodes=40000)
    assert result.success, result.message
    return result.sol


# ---------- constant D: closed formulas against the boundary-value solution ----
weights = line_functional(full(left), full(right))
g = weights[:2] - weights[2]
lam2, lam1 = np.sort(np.linalg.eigvals(D).real)
assert lam2 > 0
drive = g @ D @ (right - left)
s_fine = np.linspace(-14, 14, 5601)
x_fine = s_fine * length
no_slope = np.zeros(2)
constant_solution = solve_couple(left, right, 0.0, no_slope)
n_constant = constant_solution(s_fine)[:2]
dev_constant = weights @ full(n_constant)
dev_formula = drive / (2 * (lam1 - lam2)) * (
    erf(s_fine / (2 * np.sqrt(lam1))) - erf(s_fine / (2 * np.sqrt(lam2))))
assert np.max(abs(dev_constant - dev_formula)) < 1e-4
peak_x = length * np.sqrt(2 * lam1 * lam2 * np.log(lam1 / lam2) / (lam1 - lam2))
assert abs(x_fine[np.argmax(dev_constant)] - peak_x) < 1.0
lobe = length * abs(drive) / (np.sqrt(np.pi) * (np.sqrt(lam1) + np.sqrt(lam2)))
positive_x = s_fine >= -1e-12
lobe_numeric = trapezoid(dev_constant[positive_x], x_fine[positive_x])
assert abs(lobe_numeric / lobe - 1) < 1e-3
assert np.allclose(constant_solution(0.0)[:2], mean, atol=1e-4)
assert dev_constant.min() < -0.1 and dev_constant.max() > 0.1

# a composition step along an eigenvector of D must give a straight path
values, vectors = np.linalg.eig(D)
direction = vectors[:, np.argmax(values.real)].real
e_left, e_right = mean - 3 * direction, mean + 3 * direction
n_straight = solve_couple(e_left, e_right, 0.0, no_slope)(s_fine)[:2]
dev_straight = line_functional(full(e_left), full(e_right)) @ full(n_straight)
assert np.max(abs(dev_straight)) < 1e-4

# ---------- variable D and molar volume: the general balance ------------------
general_solution = solve_couple(left, right, D_slope, V_slope)
n_general = general_solution(s_fine)[:2]
dev_general = weights @ full(n_general)
volume = 1 + V_slope @ (n_general - mean[:, None])
balance = trapezoid(dev_general / volume, x_fine)
unweighted = trapezoid(dev_general, x_fine)
assert abs(balance) < 1e-4 * lobe
assert abs(unweighted) > 1e-3 * lobe             # atom density is needed
assert dev_general.min() < -0.1 and dev_general.max() > 0.1
s_cross = brentq(lambda s: weights @ full(general_solution(s)[:2]), -0.8, 0.8)
n_cross = general_solution(s_cross)[:2]

# ---------- a third material between the end alloys ---------------------------
layer = np.array([5.0, 30.0])
dev_layer = weights @ full(layer)
fast = (D - lam2 * np.eye(2)) / (lam1 - lam2)
slow = np.eye(2) - fast
reach1 = 2 * np.sqrt(lam1) * length
reach2 = 2 * np.sqrt(lam2) * length


def layered_deviation(x, width):
    total = np.zeros_like(x)
    for place, step in ((-width / 2, layer - left), (width / 2, right - layer)):
        total += (g @ fast @ step) * erfc(-(x - place) / reach1) / 2
        total += (g @ slow @ step) * erfc(-(x - place) / reach2) / 2
    return total


x_test = np.linspace(-4 * reach1, 4 * reach1, 4001)


def lowest(width):
    """Smallest deviation, scaled by the fast tail so distant points count."""
    return np.min(layered_deviation(x_test, width) / erfc(abs(x_test) / reach1))


critical_width = brentq(lowest, 5.0, 300.0, xtol=1e-3)
thick = 1.1 * critical_width
assert lowest(0.9 * critical_width) < 0 < lowest(thick)
x_wide = np.linspace(-10 * reach1, 10 * reach1, 20001)
layer_inventory = trapezoid(layered_deviation(x_wide, thick), x_wide)
assert abs(layer_inventory / (thick * dev_layer) - 1) < 1e-5

# ---------- two phases: the crossing falls in the composition jump ------------
p_left, p_right = np.array([5.0, 5.0]), np.array([70.0, 20.0])
D_alpha, D_beta = 1.0, 0.5


def tie_line(tau):
    return np.array([15.0, 5 + 20 * tau]), np.array([50.0, 2 + 30 * tau])


def flux_balance(unknown):
    tau, k = unknown
    n_a, n_b = tie_line(tau)
    za, zb = k / (2 * np.sqrt(D_alpha)), k / (2 * np.sqrt(D_beta))
    slope_a = (n_a - p_left) * np.exp(-za**2) / np.sqrt(np.pi * D_alpha) / (1 + erf(za))
    slope_b = (p_right - n_b) * np.exp(-zb**2) / np.sqrt(np.pi * D_beta) / erfc(zb)
    return (n_a - n_b) * k / 2 + D_alpha * slope_a - D_beta * slope_b


(tau, k_front), _, flag, message = fsolve(flux_balance, [0.28, -0.1], full_output=True)
assert flag == 1, message
n_alpha, n_beta = tie_line(tau)
p_weights = line_functional(full(p_left), full(p_right))


def alpha_deviation(s):
    share = erfc(-s / (2 * np.sqrt(D_alpha))) / erfc(-k_front / (2 * np.sqrt(D_alpha)))
    return p_weights @ full(p_left + (n_alpha - p_left) * share)


def beta_deviation(s):
    share = erfc(s / (2 * np.sqrt(D_beta))) / erfc(k_front / (2 * np.sqrt(D_beta)))
    return p_weights @ full(p_right + (n_beta - p_right) * share)


area_alpha = quad(alpha_deviation, -12, k_front)[0]
area_beta = quad(beta_deviation, k_front, 12)[0]
dev_alpha, dev_beta = alpha_deviation(k_front), beta_deviation(k_front)
assert dev_alpha * dev_beta < 0
assert abs(area_alpha + area_beta) < 1e-6 * abs(area_alpha)

# ---------- alumina scale on a binary Ni-Al alloy, oxygen gas as end member ----
scale_um = 3.0
V_alloy, V_alumina = 7.0, 26.0                   # cm3/mol, rough
x_bulk = 0.08
recession = scale_um * V_alloy / (V_alumina / 2)  # Al removed, as alloy thickness
reach_Al = 2 * np.sqrt(D[0, 0]) * length
z = recession / reach_Al
transfer = (reach_Al / 2) * np.exp(-z**2) / (np.sqrt(np.pi) * erfc(z))
x_surface = (transfer * x_bulk - recession / 2) / (transfer - recession / 2)
assert 0 < x_surface < x_bulk
gas_line = np.cross([x_bulk, 1 - x_bulk, 0.0], [0.0, 0.0, 1.0])   # Al, Ni, O


def alloy_side(x):
    al = x_bulk - (x_bulk - x_surface) * erfc(x / reach_Al) / erfc(z)
    return gas_line @ np.array([al, 1 - al, 0.0])


alloy_part = quad(alloy_side, recession, 10 * reach_Al, limit=200)[0]
scale_part = gas_line @ np.array([recession, 0.0, 1.5 * recession])
assert scale_part > 0 > alloy_part
assert abs(scale_part + alloy_part) < 1e-5 * scale_part

# ---------- size of neglected effects in the main example ---------------------
thickness = 600.0
end_signal = erfc(thickness / reach1)
loss_shift = -recession * (weights @ np.array([100.0, 0.0, 0.0]))

print(f"Anneal time: {hours:.0f} h; length sqrt(D_unit t): {length:.1f} um")
print(f"D (AlAl, AlCr, CrAl, CrCr): {D.ravel()} x 1e-10 cm2/s")
print(f"Left end Al, Cr: {left} at.%; right end: {right} at.%")
print(f"Eigenvalues of D: {lam1:.3f}, {lam2:.3f} x 1e-10 cm2/s")
print(f"g (Al, Cr): {g[0]:.4f}, {g[1]:.4f}")
print(f"g.D.(N_R-N_L): {drive:.3f} at.% x 1e-10 cm2/s")
print("CONSTANT D")
print(f"Deviation min, max: {dev_constant.min():.3f}, {dev_constant.max():.3f} at.%")
print(f"Extrema at x = -/+ {peak_x:.1f} um")
print(f"Lobe area, formula: {lobe:.2f} at.% um; numerical: {lobe_numeric:.2f}")
print(f"Lobe as pure Cr at alloy atomic volume: {lobe / 100:.3f} um")
print(f"Crossing composition Al, Cr: {mean} at.%")
print(f"Eigenvector couple, largest deviation: {np.max(abs(dev_straight)):.1e} at.%")
print("VARIABLE D AND MOLAR VOLUME")
print(f"d ln D/d(at.% Al): {D_slope}; d ln V/d(at.%) Al, Cr: {V_slope}")
print(f"Deviation min, max: {dev_general.min():.3f}, {dev_general.max():.3f} at.%")
print(f"Crossing Al, Cr: {n_cross[0]:.2f}, {n_cross[1]:.2f} at.%")
print(f"Crossing position: {s_cross * length:.2f} um")
print(f"Integral weighted by atom density: {balance:.1e} at.% um")
print(f"Integral without the weight: {unweighted:.3f} at.% um")
print("INTERLAYER")
print(f"Layer Al, Cr: {layer} at.%; its deviation: {dev_layer:.2f} at.%")
print(f"Width above which path is one-sided: {critical_width:.1f} um")
print(f"Test width: {thick:.1f} um; integral: {layer_inventory:.1f} at.% um")
print("TWO-PHASE MODEL (reduced units, components A and B)")
print(f"Ends A, B: {p_left}, {p_right} at.%; D: {D_alpha}, {D_beta}")
print("Tie-lines: alpha (15, 5+20 tau), beta (50, 2+30 tau) at.%")
print(f"Selected tau: {tau:.4f}; front coordinate x/sqrt(t): {k_front:.4f}")
print(f"Interface B in alpha, beta: {n_alpha[1]:.2f}, {n_beta[1]:.2f} at.%")
print(f"Interface deviation alpha, beta: {dev_alpha:.3f}, {dev_beta:.3f} at.%")
print(f"Areas alpha, beta: {area_alpha:.4f}, {area_beta:.4f} at.% (reduced length)")
print("ALUMINA SCALE ON Ni-Al")
print(f"Scale: {scale_um:.1f} um; bulk Al: {100 * x_bulk:.1f} at.%")
print(f"Molar volumes alloy, Al2O3: {V_alloy}, {V_alumina} cm3/mol")
print(f"Al removed, as alloy thickness: {recession:.3f} um")
print(f"Al at alloy surface: {100 * x_surface:.2f} at.%")
print(f"Line functional, scale and alloy: {scale_part:.4f}, {alloy_part:.4f} um")
print("NEGLECTED EFFECTS IN THE MAIN EXAMPLE")
print(f"Coating thickness: {thickness:.0f} um; erfc signal at end: {end_signal:.1e}")
print(f"Integral shift if this scale is not counted: {loss_shift:.1f} at.% um")
print(f"Shift relative to one lobe: {100 * abs(loss_shift) / lobe:.0f} %")
print("all tests passed")
```

Output:

```
Anneal time: 100 h; length sqrt(D_unit t): 60.0 um
D (AlAl, AlCr, CrAl, CrCr): [1.6 0.6 0.7 0.9] x 1e-10 cm2/s
Left end Al, Cr: [ 8. 10.] at.%; right end: [ 2. 12.] at.%
Eigenvalues of D: 1.987, 0.513 x 1e-10 cm2/s
g (Al, Cr): 0.3333, 1.0000
g.D.(N_R-N_L): -5.200 at.% x 1e-10 cm2/s
CONSTANT D
Deviation min, max: -0.557, 0.557 at.%
Extrema at x = -/+ 82.1 um
Lobe area, formula: 82.80 at.% um; numerical: 82.80
Lobe as pure Cr at alloy atomic volume: 0.828 um
Crossing composition Al, Cr: [ 5. 11.] at.%
Eigenvector couple, largest deviation: 4.4e-15 at.%
VARIABLE D AND MOLAR VOLUME
d ln D/d(at.% Al): 0.08; d ln V/d(at.%) Al, Cr: [0.0015 0.0009]
Deviation min, max: -0.511, 0.605 at.%
Crossing Al, Cr: 5.22, 10.93 at.%
Crossing position: -3.49 um
Integral weighted by atom density: 5.9e-07 at.% um
Integral without the weight: -0.348 at.% um
INTERLAYER
Layer Al, Cr: [ 5. 30.] at.%; its deviation: 19.00 at.%
Width above which path is one-sided: 25.4 um
Test width: 28.0 um; integral: 531.6 at.% um
TWO-PHASE MODEL (reduced units, components A and B)
Ends A, B: [5. 5.], [70. 20.] at.%; D: 1.0, 0.5
Tie-lines: alpha (15, 5+20 tau), beta (50, 2+30 tau) at.%
Selected tau: 0.2912; front coordinate x/sqrt(t): -0.0866
Interface B in alpha, beta: 10.82, 10.74 at.%
Interface deviation alpha, beta: 3.516, -4.649 at.%
Areas alpha, beta: 3.8591, -3.8591 at.% (reduced length)
ALUMINA SCALE ON Ni-Al
Scale: 3.0 um; bulk Al: 8.0 at.%
Molar volumes alloy, Al2O3: 7.0, 26.0 cm3/mol
Al removed, as alloy thickness: 1.615 um
Al at alloy surface: 6.25 at.%
Line functional, scale and alloy: 1.4862, -1.4862 um
NEGLECTED EFFECTS IN THE MAIN EXAMPLE
Coating thickness: 600 um; erfc signal at end: 5.3e-07
Integral shift if this scale is not counted: -33.4 at.% um
Shift relative to one lobe: 40 %
all tests passed
```
